# Equal populations of neutral and singly positive oxygen vacancies: a numerical check

```python
# Result under test: a singlet neutral vacancy V0 and a doublet vacancy V+
# have equal populations at E_F = level + k T ln 2, where
# level = (ground energy of V0) - (ground energy of V+).
# Model: two orbitals hold n electrons; n=0,1,2 means V2+, V+, V0.
# E_F: Fermi level; kT: thermal energy; energies are in eV from the
# local valence edge. Populations come from traces over all spin states.
import numpy as np
from scipy import constants as const
from scipy.linalg import expm, solve_banded
from scipy.optimize import brentq

k_ev = const.k / const.e
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])


def annihilator(position):
    result = np.eye(1)
    for j in range(4):
        factor = parity if j < position else lower if j == position else np.eye(2)
        result = np.kron(result, factor)
    return result


# Order of spin orbitals: left up, left down, right up, right down.
ann = [annihilator(j) for j in range(4)]
occ = [a.T @ a for a in ann]
number = sum(occ)
spin_z = 0.5 * (occ[0] - occ[1] + occ[2] - occ[3])


def make_blocks(site, hop=1.0, repulsion=1.0, relaxation=0.0, splitting=0.0):
    """Hamiltonian blocks of fixed electron number; relaxation is a pair energy."""
    h = site * number + repulsion * (occ[0] @ occ[1] + occ[2] @ occ[3])
    for s in (0, 1):
        transfer = ann[s].T @ ann[s + 2]
        h = h - hop * (transfer + transfer.T)
    h = h + relaxation * number @ (number - np.eye(16)) / 2 + splitting * spin_z
    counts = np.rint(np.diag(number)).astype(int)
    return [h[np.ix_(counts == n, counts == n)] for n in range(5)]


def energies(blocks, n):
    return np.linalg.eigvalsh(blocks[n])


def level_between(blocks, n):
    """Zero-temperature level between n and n+1 electrons."""
    return energies(blocks, n + 1)[0] - energies(blocks, n)[0]


def log_weight(blocks, n, fermi, kt):
    shifted = blocks[n] - n * fermi * np.eye(len(blocks[n]))
    return np.log(np.trace(expm(-shifted / kt)))


def crossing(blocks, kt, n=1, log_factor=0.0):
    """Fermi level at which n and n+1 electrons are equally probable."""
    start = level_between(blocks, n)

    def log_ratio(fermi):
        return (log_weight(blocks, n, fermi, kt)
                - log_weight(blocks, n + 1, fermi, kt) + log_factor)
    return brentq(log_ratio, start - 0.5, start + 0.5, xtol=1e-13)


def fractions(blocks, fermi, kt):
    logs = np.array([log_weight(blocks, n, fermi, kt) for n in range(5)])
    weights = np.exp(logs - logs.max())
    return weights / weights.sum()


# Place the transition level at the chosen round value.
gap = 6.0
target_level = 3.0
site = target_level - level_between(make_blocks(0.0), 1)
vacancy = make_blocks(site)
level = level_between(vacancy, 1)
second_level = level_between(vacancy, 0)
degeneracy = [int(np.sum(energies(vacancy, n) - energies(vacancy, n)[0] < 1e-9))
              for n in (1, 2)]
assert degeneracy == [2, 1]
triplet_gap = energies(vacancy, 2)[1] - energies(vacancy, 2)[0]
triplet_count = int(np.sum(abs(energies(vacancy, 2)
                             - energies(vacancy, 2)[1]) < 1e-9))
assert triplet_count == 3

print(f"model gap: {gap:.2f} eV")
print(f"V+/V0 level above valence edge: {level:.3f} eV")
print(f"V2+/V+ level above valence edge: {second_level:.3f} eV")
print(f"ground degeneracies V+, V0: {degeneracy[0]}, {degeneracy[1]}")
print(f"V0 triplet excitation: {triplet_gap:.3f} eV")
print(f"k ln 2: {1000 * k_ev * np.log(2):.5f} meV/K")

for temperature in (300.0, 900.0):
    kt = k_ev * temperature
    equal_fermi = crossing(vacancy, kt)
    shift = equal_fermi - level
    assert abs(shift - kt * np.log(2)) < 1e-6
    lower_shift = crossing(vacancy, kt, n=0) - second_level
    assert abs(lower_shift + kt * np.log(2)) < 1e-6
    for offset in (-0.08, 0.0, 0.05, 0.12):
        p = fractions(vacancy, level + offset, kt)
        pair_fraction = p[1] / (p[1] + p[2])
        formula = 1 / (1 + 0.5 * np.exp(offset / kt))
        assert abs(pair_fraction - formula) < 1e-6
    p_level = fractions(vacancy, level, kt)
    p_equal = fractions(vacancy, equal_fermi, kt)
    print(f"{temperature:.0f} K: kT = {1000 * kt:.2f} meV")
    print(f"  equal-population shift: {1000 * shift:.2f} meV")
    print(f"  equal-population Fermi level: {equal_fermi:.4f} eV")
    print(f"  V+ share of pair at level: {p_level[1] / (p_level[1] + p_level[2]):.4f}")
    print(f"  V2+ share of all at equality: {p_equal[0]:.2e}")

hot = k_ev * 900.0
cold = k_ev * 300.0
spin_shift = crossing(vacancy, hot) - level

# Effective attraction stronger than 2 k T ln 2 changes the majority state
# at the pair equality, not the pair equality itself.
attractive = make_blocks(site, relaxation=-0.8)
attractive_level = level_between(attractive, 1)
attractive_equal = crossing(attractive, hot)
effective_u = attractive_level - level_between(attractive, 0)
assert effective_u < 0
assert abs(attractive_equal - attractive_level - hot * np.log(2)) < 1e-6
p_attractive = fractions(attractive, attractive_equal, hot)
assert p_attractive[0] > p_attractive[1] + p_attractive[2]
print("negative-repulsion variant, 900 K:")
print(f"  effective repulsion: {effective_u:.3f} eV")
print(f"  shares V2+, V+, V0: {p_attractive[0]:.4f}, "
      f"{p_attractive[1]:.4f}, {p_attractive[2]:.4f}")

# Weak hopping brings the neutral triplet down and breaks an assumption.
weak = make_blocks(site, hop=0.05)
weak_gap = energies(weak, 2)[1] - energies(weak, 2)[0]
weak_shift = crossing(weak, hot) - level_between(weak, 1)
assert weak_shift < 0
print("low-triplet variant, 900 K:")
print(f"  triplet excitation: {1000 * weak_gap:.2f} meV")
print(f"  equal-population shift: {1000 * weak_shift:.2f} meV")

# A large spin splitting removes the entropy term.
split = make_blocks(site, splitting=0.5)
split_shift = crossing(split, cold) - level_between(split, 1)
assert abs(split_shift) < 1e-6
print("0.5 eV spin-splitting variant, 300 K:")
print(f"  shift from its own level: {1000 * abs(split_shift):.4f} meV")

# Vibrations: explicit level sums against the closed oscillator result.
neutral_quantum = 0.040
stiffening = 1.10
positive_quantum = stiffening * neutral_quantum
steps = np.arange(2000)
sum_neutral = np.exp(-steps * neutral_quantum / hot).sum()
sum_positive = np.exp(-steps * positive_quantum / hot).sum()
vib_equal = crossing(vacancy, hot, log_factor=3 * np.log(sum_positive / sum_neutral))
vib_change = vib_equal - level - spin_shift
vib_formula = 3 * hot * np.log(np.expm1(-neutral_quantum / hot)
                             / np.expm1(-positive_quantum / hot))
assert abs(vib_change - vib_formula) < 1e-8

# Magnetic field: change of the crossing on the fixed zero-field scale.
field_tesla = 10.0
zeeman = 2 * const.value("Bohr magneton in eV/T") * field_tesla
magnetic = make_blocks(site, splitting=zeeman)
magnetic_change = crossing(magnetic, cold) - crossing(vacancy, cold)
magnetic_formula = cold * np.log(np.cosh(zeeman / (2 * cold)))
assert abs(magnetic_change - magnetic_formula) < 1e-9

# Rough size estimates for potential variation and edge motion.
edge_drift = 1.0e-4
edge_change = edge_drift * 900.0
field_mv_cm = 1.0
potential_per_nm = field_mv_cm * 1e6 * 1e-7
density_cm3 = 1.0e19
permittivity = 10.0
spacing = (3 / (4 * np.pi * density_cm3 * 1e6)) ** (1 / 3)
coulomb = const.e / (4 * np.pi * const.epsilon_0 * permittivity * spacing)

# Charge exchange: thermal emission and decay of a state below a barrier.
attempt_rate = 1.0e13
barrier = gap - level
emission_cold = np.exp(barrier / cold) / attempt_rate
emission_hot = np.exp(barrier / hot) / attempt_rate
mass = 0.5 * const.m_e
distance = 2.0e-9
decay = np.sqrt(2 * mass * barrier * const.e) / const.hbar
tunnel_time = np.exp(2 * decay * distance) / attempt_rate
# Solve the barrier equation on a grid with value 1 at the defect.
grid_step = 2.0e-12
points = 1999
kinetic = const.hbar**2 / (2 * mass * grid_step**2 * const.e)
bands = np.full((3, points), -kinetic)
bands[1] = 2 * kinetic + barrier
source = np.zeros(points)
source[0] = kinetic
wave = solve_banded((1, 1), bands, source)
grid_probability = wave[int(round(distance / grid_step)) - 1] ** 2
assert abs(np.log(grid_probability) + 2 * decay * distance) < 1e-3

print("neglected effects, rough inputs:")
print(f"  three modes V0, V+: {1000 * neutral_quantum:.1f}, "
      f"{1000 * positive_quantum:.1f} meV")
print(f"  vibrational change, 900 K: {1000 * vib_change:.2f} meV")
print(f"  relative edge drift: {1000 * edge_drift:.2f} meV/K")
print(f"  edge change from 0 to 900 K: {1000 * edge_change:.1f} meV")
print(f"  applied field: {field_mv_cm:.1f} MV/cm")
print(f"  potential energy change: {1000 * potential_per_nm:.1f} meV/nm")
print(f"  distance matching 900 K shift: {spin_shift / potential_per_nm:.3f} nm")
print(f"  charged-vacancy density: {density_cm3:.1e} cm^-3")
print(f"  relative permittivity: {permittivity:.1f}")
print(f"  typical spacing radius: {spacing * 1e9:.2f} nm")
print(f"  Coulomb energy scale: {1000 * coulomb:.1f} meV")
print(f"  magnetic field: {field_tesla:.1f} T")
print(f"  magnetic change, 300 K: {1000 * magnetic_change:.4f} meV")
print(f"  triplet/singlet weight, 900 K: "
      f"{triplet_count * np.exp(-triplet_gap / hot):.2e}")
print(f"  attempt rate: {attempt_rate:.1e} s^-1")
print(f"  emission barrier: {barrier:.2f} eV")
print(f"  emission time, 300 K: {emission_cold:.1e} s")
print(f"  emission time, 900 K: {emission_hot:.1e} s")
print(f"  tunnelling mass: {mass / const.m_e:.2f} electron masses")
print(f"  tunnelling distance: {distance * 1e9:.1f} nm")
print(f"  elastic tunnelling time: {tunnel_time:.1e} s")
print("checks complete")
```

It prints:

```
model gap: 6.00 eV
V+/V0 level above valence edge: 3.000 eV
V2+/V+ level above valence edge: 2.562 eV
ground degeneracies V+, V0: 2, 1
V0 triplet excitation: 1.562 eV
k ln 2: 0.05973 meV/K
300 K: kT = 25.85 meV
  equal-population shift: 17.92 meV
  equal-population Fermi level: 3.0179 eV
  V+ share of pair at level: 0.6667
  V2+ share of all at equality: 5.39e-09
900 K: kT = 77.56 meV
  equal-population shift: 53.76 meV
  equal-population Fermi level: 3.0538 eV
  V+ share of pair at level: 0.6667
  V2+ share of all at equality: 4.38e-04
negative-repulsion variant, 900 K:
  effective repulsion: -0.362 eV
  shares V2+, V+, V0: 0.9297, 0.0351, 0.0351
low-triplet variant, 900 K:
  triplet excitation: 9.90 meV
  equal-population shift: -27.58 meV
0.5 eV spin-splitting variant, 300 K:
  shift from its own level: 0.0000 meV
neglected effects, rough inputs:
  three modes V0, V+: 40.0, 44.0 meV
  vibrational change, 900 K: -16.71 meV
  relative edge drift: 0.10 meV/K
  edge change from 0 to 900 K: 90.0 meV
  applied field: 1.0 MV/cm
  potential energy change: 100.0 meV/nm
  distance matching 900 K shift: 0.538 nm
  charged-vacancy density: 1.0e+19 cm^-3
  relative permittivity: 10.0
  typical spacing radius: 2.88 nm
  Coulomb energy scale: 50.0 meV
  magnetic field: 10.0 T
  magnetic change, 300 K: 0.0065 meV
  triplet/singlet weight, 900 K: 5.41e-09
  attempt rate: 1.0e+13 s^-1
  emission barrier: 3.00 eV
  emission time, 300 K: 2.5e+37 s
  emission time, 900 K: 6.3e+03 s
  tunnelling mass: 0.50 electron masses
  tunnelling distance: 2.0 nm
  elastic tunnelling time: 7.9e-03 s
checks complete
```
